# Trivelpiece–Gould modes of a magnetised oxygen plasma column: solution key

**Problem.** An electron beam sustains an oxygen plasma in a conducting tube of radius $a$, in an axial field $B$ of 15 mT. Find how the quasistatic mode frequencies scale, derive their limits with leading corrections, locate the crossovers, and evaluate them.

**Premises.** The electrons are cold, collisionless, uniform with density $n$, and fill the tube. The ions are immobile until part (e). The beam's own density is left out of the dielectric tensor. The field is $\mathbf E=-\nabla\phi$, with $\phi\propto\exp[i(m\theta+k_zz-\omega t)]$ and $k_z>0$. In SI units,

$$\omega_{pe}^2=\frac{ne^2}{\varepsilon_0m_e},\qquad \omega_{ce}=\frac{eB}{m_e}>0,\qquad \omega_{UH}^2=\omega_{pe}^2+\omega_{ce}^2 .$$

## (a) Dispersion relation and dimensional analysis [5 marks]

The linearised electron momentum equation gives the tensor elements

$$S=1-\frac{\omega_{pe}^2}{\omega^2-\omega_{ce}^2},\qquad P=1-\frac{\omega_{pe}^2}{\omega^2}.$$

The antisymmetric tensor elements are uniform, so they cancel in $\nabla\cdot(\boldsymbol\varepsilon\cdot\nabla\phi)=0$. This leaves $S\nabla_\perp^2\phi=k_z^2P\phi$. The solution regular on the axis is $J_m(k_\perp r)$, and $\phi(a)=0$ requires $k_\perp=j_{mn}/a$, where $j_{mn}$ is the $n$th positive zero of $J_m$. Hence

$$\left(\frac{j_{mn}}{a}\right)^2S+k_z^2P=0 .$$

The five quantities $\omega,\omega_{pe},\omega_{ce},k_z,a$ contain two dimensions, time and length, so three groups remain: $\omega/\omega_{pe}$, $\omega_{ce}/\omega_{pe}$ and $k_za$. The dispersion relation combines $k_za$ with the mode numbers. Define

$$\beta=\frac{\omega_{ce}}{\omega_{pe}},\qquad \kappa=\frac{k_za}{j_{mn}},\qquad s=\frac{\kappa^2}{1+\kappa^2},\qquad w=\frac{\omega^2}{\omega_{pe}^2}.$$

Clearing denominators gives

$$w^2-(1+\beta^2)w+s\beta^2=0,$$

$$w_\pm=\tfrac12\left[1+\beta^2\pm\Delta\right],\qquad \Delta=\sqrt{(1+\beta^2)^2-4s\beta^2}.$$

In dimensional form the quadratic is unchanged when $\omega_{pe}$ and $\omega_{ce}$ are exchanged.

## (b) Bands and direction of propagation [3 marks]

At $w=1$ and at $w=\beta^2$ the quadratic equals $-(1-s)\beta^2<0$. Both values therefore lie between the roots:

$$\omega_-<\min(\omega_{pe},\omega_{ce}),\qquad \max(\omega_{pe},\omega_{ce})<\omega_+<\omega_{UH}.$$

The last bound follows from $w_++w_-=1+\beta^2$ with $w_->0$. Differentiation gives $dw_\pm/ds=\mp\beta^2/\Delta$, and $s$ rises with $k_z$. The lower branch is thus forward, and the upper branch is backward.

## (c) Limits with leading corrections [8 marks]

**Long wavelength, $\kappa\to0$ at fixed $\beta$.** Expanding the lower root in $s$ gives

$$w_-=\frac{s\beta^2}{1+\beta^2}\left[1+\frac{s\beta^2}{(1+\beta^2)^2}+\dots\right].$$

With $s=\kappa^2-\kappa^4+\dots$ and the sum of the roots,

$$\omega_-\simeq\frac{\omega_{pe}\omega_{ce}}{\omega_{UH}}\,\kappa\left[1-\frac{\kappa^2}{2}\left(1-\frac{\beta^2}{(1+\beta^2)^2}\right)\right],$$

$$\omega_+\simeq\omega_{UH}\left[1-\frac{\kappa^2\beta^2}{2(1+\beta^2)^2}\right].$$

To leading order $\omega_-\propto k_za/j_{mn}$. Its density exponent is

$$\frac{\partial\ln\omega_-}{\partial\ln n}=\frac{\beta^2}{2(1+\beta^2)},$$

which runs from 0 at small $\beta$ to $1/2$ at large $\beta$.

**Short wavelength, $\kappa\to\infty$.** Rewrite the quadratic as $(w-1)(w-\beta^2)=\beta^2/(1+\kappa^2)$. For $\beta<1$, expansion about each zero of the left side gives

$$\omega_-\simeq\omega_{ce}\left[1-\frac{1}{2\kappa^2(1-\beta^2)}\right],\qquad
\omega_+\simeq\omega_{pe}\left[1+\frac{\beta^2}{2\kappa^2(1-\beta^2)}\right].$$

For $\beta>1$, exchange $\omega_{pe}$ with $\omega_{ce}$ and replace $\beta$ by $1/\beta$. At $\beta=1$ the roots are $w_\pm=1\pm(1+\kappa^2)^{-1/2}$, so the correction becomes first order: $\omega_\pm\simeq\omega_{pe}[1\pm1/(2\kappa)]$.

**Weak field, $\beta\to0$ at fixed $\kappa$.** Iterating $w_-=s\beta^2/(1+\beta^2-w_-)$ once from $w_-\simeq s\beta^2$ gives $w_-\simeq s\beta^2[1-(1-s)\beta^2]$. Since $1-s=1/(1+\kappa^2)$,

$$\omega_-\simeq\frac{\omega_{ce}\kappa}{\sqrt{1+\kappa^2}}\left[1-\frac{\beta^2}{2(1+\kappa^2)}\right],\qquad
\omega_+\simeq\omega_{pe}\left[1+\frac{\beta^2}{2(1+\kappa^2)}\right].$$

**Strong field, $\beta\to\infty$ at fixed $\kappa$.** The exchange symmetry gives

$$\omega_-\simeq\frac{\omega_{pe}\kappa}{\sqrt{1+\kappa^2}}\left[1-\frac{1}{2\beta^2(1+\kappa^2)}\right],\qquad
\omega_+\simeq\omega_{ce}\left[1+\frac{1}{2\beta^2(1+\kappa^2)}\right].$$

## (d) Crossovers [4 marks]

1. **Field or density.** The leading weak-field and strong-field forms of $\omega_-$ meet at $\beta=1$, which is the density $n_c=\varepsilon_0B^2/m_e$.
2. **Wavelength, lower branch.** The linear law meets the plateau $\min(\omega_{pe},\omega_{ce})$ at $\kappa_1=\omega_{UH}/\max(\omega_{pe},\omega_{ce})$, which lies between 1 and $\sqrt2$.
3. **Onset of the short-wavelength expansion.** Write $\Delta^2=(1-\beta^2)^2+4\beta^2/(1+\kappa^2)$. The two terms are equal at $\kappa_x^2=4\beta^2/(1-\beta^2)^2-1$, when this is positive. The expansion requires the second term to be the smaller one, hence $\kappa>\kappa_x$. As $\beta\to1$, $\kappa_x$ diverges.

## (e) Ion motion at very long wavelength [4 marks]

Let the ions be singly charged O$_2^+$ of mass $M$ = 31.998 amu. Their density is assumed equal to $n$, with no negative ions. Take them cold and unmagnetised, which requires $\omega\gg eB/M$. They add $-\omega_{pi}^2/\omega^2$ to both $S$ and $P$, with $\omega_{pi}^2=(m_e/M)\omega_{pe}^2$. For $\kappa^2\ll1$, $m_e\ll M$ and $\omega\ll\omega_{ce}$,

$$\omega_-^2\simeq\frac{\omega_{pi}^2+\kappa^2\omega_{pe}^2}{1+\omega_{pe}^2/\omega_{ce}^2}.$$

The two numerator terms are equal at $\kappa_i=\sqrt{m_e/M}$. Below $\kappa_i$ the frequency levels off instead of falling linearly to zero.

## (f) Numbers [6 marks]

Assumed model parameters are $n$ = 10¹⁰ cm$^{-3}$, $a$ = 5 cm and an axial wavelength $2\pi/k_z$ = 30 cm. For $m=0$, $n=1$ the Bessel zero is $j_{01}$ = 2.405; here the index $n$ counts radial modes.

The characteristic frequencies are

- $\omega_{pe}/2\pi$ = 0.898 GHz
- $\omega_{ce}/2\pi$ = 0.420 GHz
- $\omega_{UH}/2\pi$ = 0.991 GHz

Hence $\beta$ = 0.468 and $\kappa$ = 0.435.

| Formula | $\omega_-/2\pi$ (GHz) | $\omega_+/2\pi$ (GHz) |
|---|---|---|
| Quadratic, part (a) | 0.154 | 0.979 |
| Long wavelength, with correction | 0.152 | 0.977 |
| Weak field, with correction | 0.152 | 0.980 |
| Strong field, leading term | 0.358 | 0.420 |

Both corrected expansions agree with the quadratic within 2 percent on each branch. The leading strong-field form gives 2.33 times the lower frequency. Its relative correction, $1/[2\beta^2(1+\kappa^2)]$ = 1.92, exceeds one, so that expansion does not apply to this model.

The crossovers are

- $n_c$ = 2.19 × 10⁹ cm$^{-3}$, below the assumed density
- $\kappa_1$ = 1.10, reached at an axial wavelength of 11.8 cm
- $\kappa_x$ = 0.658, above the present $\kappa$
- $\kappa_i$ = 0.00414, reached at an axial wavelength of 31.6 m

The column therefore lies on the weak-field, long-wavelength side. The density exponent of the leading long-wavelength law is 0.0897. In that law the lower mode responds weakly to density and in proportion to tube radius at fixed $k_z$.